**How does the Pao–Sah drain current follow from drift plus diffusion, and how do I put numbers into it?**

I have an n-channel lateral test MOSFET in 4H-SiC, held at 500 K. The p-type body has 10¹⁶ acceptors per cm³, the gate oxide is 50 nm thick, and the channel is 0.2 mm wide and 0.1 mm long. The gate-body voltage exceeds the flat-band voltage by 7 V. Source and drain sit at V_SB = 0 V and V_DB = 1 V relative to the body. I want the current from a double integral over potential and channel voltage. Where does each integral come from, and why does the inner one start near the bulk potential instead of at it?

**Answer**

The outer integral adds up the channel from source to drain. The inner one counts the electrons below each point of the interface. Six problems, each with its solution, lead to the number.

Conventions: x is the depth below the oxide interface, y runs from source (0) to drain (L), and W is the width. ψ(x,y) is the electrostatic potential relative to the neutral body, q > 0 is the elementary charge, and φ_t = kT/q. V(y) is the electron quasi-Fermi potential relative to that of the holes, which is constant throughout the body. I_D counts positive into the drain.

Premises: steady state, Boltzmann statistics, uniform doping N_A with full ionisation, constant mobility μ, no generation or recombination, no gate or body current, and V independent of x. In the gradual-channel approximation, ∂²ψ/∂y² is dropped from Poisson's equation.

**Problem 1. Turn drift plus diffusion into one integral over V.**

Solution. With n_i the intrinsic density and n₀ = n_i²/N_A, the electron density is

n = n₀ exp[(ψ − V)/φ_t].

The Einstein relation D = μφ_t gives the current density along y:

J_y = −qμn ∂ψ/∂y + qμφ_t ∂n/∂y.

Differentiating n gives φ_t ∂n/∂y = n(∂ψ/∂y − dV/dy). The two terms in ∂ψ/∂y cancel, which leaves

J_y = −qμn dV/dy.

Define |Q_i| = q∫n dx, the electron charge per interface area. Integrating −J_y over depth and width gives

I_D = μW |Q_i| dV/dy.

Without recombination, gate current or body current, I_D is the same at every y. Integrating from y = 0 to L therefore gives

I_D = μ(W/L) ∫ |Q_i(V)| dV, from V_SB to V_DB.

Drift and diffusion are both contained in this one expression.

**Problem 2. Find the vertical field E(ψ,V).**

Solution. Write u = ψ/φ_t, v = V/φ_t and γ = n₀/N_A = (n_i/N_A)². The hole density is N_A e^(−u). Take the fixed charge density as −q(N_A − n₀e^(−v)), so that the body is neutral at u = 0. For V ≥ 0 this differs from −qN_A by at most the fraction γ. Poisson's equation becomes

∂²ψ/∂x² = (qN_A/ε) [1 − e^(−u) + γe^(−v)(e^u − 1)],

where ε is the permittivity of the semiconductor. Multiply by 2∂ψ/∂x and integrate from the neutral body, where ψ = 0 and the field vanishes. With E = −∂ψ/∂x,

E = √(2qN_Aφ_t/ε) · F(u,v),

F² = e^(−u) + u − 1 + γe^(−v)(e^u − u − 1).

For u > 0 both parts of F² are positive, so E > 0 and ψ falls steadily with depth.

**Problem 3. Write |Q_i| as an integral over potential, and settle its lower limit.**

Solution. Since ψ falls steadily with depth, it can replace x as the variable: dx = −dψ/E. The interface is at ψ = ψ_s. Counting electrons down to the depth where ψ = ψ_δ gives

|Q_i(V)| = ∫ q n(ψ,V)/E(ψ,V) dψ, from ψ_δ to ψ_s.

In the scaled variables this is

|Q_i| = Q₀ ∫ γe^(u−v)/F(u,v) du, with Q₀ = √(qεN_Aφ_t/2).

Why not ψ_δ = 0? Near u = 0,

F² ≈ (1 + γe^(−v)) u²/2,

while n tends to the nonzero value n₀e^(−v). The integrand then behaves as 1/u, and its integral diverges logarithmically. The divergence counts the minority electrons of an infinitely deep body. A small positive ψ_δ leaves them out of the channel charge. I take ψ_δ = φ_t, which is u = 1, and test that choice in Problem 6.

Together with Problem 1 this is the Pao–Sah result:

I_D = μ(W/L) ∫ dV ∫ dψ q n(ψ,V)/E(ψ,V),

with V from V_SB to V_DB and ψ from ψ_δ to ψ_s(V).

**Problem 4. Connect ψ_s to the gate voltage.**

Solution. Let V_G be the gate-body voltage minus the flat-band voltage, and let C_ox = ε_ox/t_ox be the oxide capacitance per area. Oxide and interface charge are taken as fixed, so they enter through the flat-band voltage. Gauss's law at the interface gives

C_ox(V_G − ψ_s) = εE(ψ_s,V).

With a = V_G/φ_t and G = √(2qεN_A/φ_t)/C_ox this reads

a − u_s = G F(u_s,v).

For a given v this equation is transcendental in u_s. For a given u_s, however, it can be solved for v:

v*(u_s) = ln{ γ(e^(u_s) − u_s − 1) / [((a − u_s)/G)² − e^(−u_s) − u_s + 1] }.

For 0 < u_s < a the numerator rises with u_s and the denominator falls. Where the denominator is positive, v* therefore rises steadily. It runs from −∞ at u_s → 0 to +∞ where the denominator reaches zero. Each channel voltage thus has one surface potential between 0 and V_G.

**Problem 5. Swap the order of integration to get an independent check.**

Solution. The scaled double integral is

J = ∫ dv ∫ du γe^(u−v)/F(u,v), so that I_D = μ(W/L) Q₀φ_t J.

Differentiating F² with respect to v at fixed u gives

γe^(u−v)/F = −2r(u) ∂F/∂v, with r(u) = e^u/(e^u − u − 1).

The integral over v can now be done in closed form. Let v_S and v_D be the scaled source and drain voltages, and u_S and u_D the matching surface potentials. Assume u_S > 1. There are two ranges of u:

• For 1 < u < u_S, every v from v_S to v_D contributes.
• For u_S < u < u_D, the potential u occurs only where v ≥ v*(u). At that lower end, Problem 4 gives F = (a − u)/G.

Hence J = J₁ + J₂, where

J₁ = ∫ 2r(u)[F(u,v_S) − F(u,v_D)] du, from 1 to u_S,

J₂ = ∫ 2r(u)[(a − u)/G − F(u,v_D)] du, from u_S to u_D.

These two single integrals must reproduce the double integral.

**Problem 6. Evaluate the current of the 4H-SiC transistor.**

Solution. The compiled band gap of 4H-SiC is 3.26 eV (Deguchi 2016, temperature not stated). The model adopts this value at 500 K. The remaining parameters are assumed:

• effective densities of states N_c = 4 × 10¹⁹ cm⁻³ and N_v = 5 × 10¹⁹ cm⁻³ at the operating temperature
• relative permittivities 10 for the semiconductor and 3.9 for the oxide
• channel mobility μ = 20 cm²/(V s)

First come the scales. The thermal voltage is φ_t = 43.1 mV, and

n_i = √(N_cN_v) exp(−E_g/2kT) = 1660 cm⁻³.

This gives γ = 2.76 × 10⁻²⁶, which also bounds the relative shift of the fixed charge in Problem 2. The oxide capacitance is C_ox = 6.91 × 10⁻⁸ F/cm².

Next, solve v*(u_s) = v at the two ends of the channel and evaluate the inner integral there:

• Source: ψ_s = 2.81 V, |Q_i| = 2.02 × 10⁻⁷ C/cm²
• Drain: ψ_s = 3.78 V, |Q_i| = 1.20 × 10⁻⁷ C/cm²

Does the cut-off matter? Moving it from φ_t to 10φ_t would remove the fraction 6.0 × 10⁻²⁴ of the source-end charge, so the printed source charge does not depend on that choice.

For the outer integral, use u_s as the variable, with dv = (dv*/du_s) du_s. This avoids solving for the surface potential at every step. The double integral is J = 673.21, and the two single integrals of Problem 5 give J₁ + J₂ = 673.21. The drain current is

I_D = μ(W/L) Q₀φ_t J = 6.41 × 10⁻⁶ A.

As a last check, divide I_D by μ(W/L)(V_DB − V_SB). By Problem 1 this is the average of |Q_i| over the channel voltage. It comes to 1.60 × 10⁻⁷ C/cm², between the drain and source values above.

The current belongs to the model with the stated premises and assumed parameters. Within it, **I_D = 6.41 × 10⁻⁶ A**.